# Mean Radius of a Dirac Electron in a Coulomb Field, part 2

We seek the mean radius $\langle r\rangle$ of every bound orbital of one Dirac electron in the field of a point nucleus of charge $Z$ at rest. There are no other electrons, no nuclear recoil and no radiative corrections. In units $\hbar=m=c=1$, the unit of length is $\alpha$ bohr, where $\alpha$ is the fine-structure constant. The potential is $V(r)=-\zeta/r$ with $\zeta=Z\alpha$, and the energy $E$ includes the rest energy.

The large and small radial functions $P$ and $Q$ are real and obey

$$P'=-\frac{\kappa}{r}P+\left(1+E+\frac{\zeta}{r}\right)Q,\tag{1}$$

$$Q'=\frac{\kappa}{r}Q+\left(1-E-\frac{\zeta}{r}\right)P,\tag{2}$$

$$\int_0^\infty(P^2+Q^2)\,dr=1,\qquad \langle r\rangle=\int_0^\infty r(P^2+Q^2)\,dr.$$

Here $\kappa=-(l+1)$ for $j=l+\frac12$ and $\kappa=l$ for $j=l-\frac12$, where $j$ is the total angular momentum and $l$ is the orbital angular momentum of the large component. Near the origin $P$ and $Q$ behave as $p_0r^\gamma$ and $q_0r^\gamma$, with $(\gamma+\kappa)p_0=\zeta q_0$ and

$$\gamma=\sqrt{\kappa^2-\zeta^2}.\tag{3}$$

With $n$ the usual principal quantum number, the radial number is $n_r=n-|\kappa|$. It takes the values $0,1,2,\ldots$ for $\kappa<0$ and $1,2,\ldots$ for $\kappa>0$. The apparent principal quantum number $N$ and the energy satisfy

$$N=\sqrt{(\gamma+n_r)^2+\zeta^2}=\sqrt{n_r^2+2n_r\gamma+\kappa^2},\tag{7}$$

$$N^2=n^2-2n_r(|\kappa|-\gamma),\tag{9}$$

$$E=\frac{\gamma+n_r}{N},\qquad 1-E^2=\frac{\zeta^2}{N^2}.$$

"Nodeless" means $n_r=0$. For these orbitals the small component's share of the normalized density is $(1-E)/2$, and direct integration gave

$$\langle r\rangle=\frac{|\kappa|(2\gamma+1)}{2Z}\quad\text{bohr}\qquad(\kappa<0,\ \text{one power}).\tag{4}$$

The numerical example is $Z=80$, with $\zeta=0.583788$ and, for $|\kappa|=1$, $\gamma=0.811906$.

### Avoiding the explicit wavefunctions

For $n_r>0$ one could integrate products of the two polynomials. A shorter route uses the differential equations themselves. Three quadratic combinations close under differentiation:

$$\rho=P^2+Q^2,\qquad \delta=P^2-Q^2,\qquad \tau=2PQ.$$

The first is the radial probability density. To differentiate it, form $2PP'+2QQ'$. The terms with $\kappa$ give $-2\kappa(P^2-Q^2)/r$. In the mixed terms the coefficients $1+E+\zeta/r$ and $1-E-\zeta/r$ add to 2. For $\delta'$ the signs of the $QQ'$ terms are reversed: the $\kappa$ terms give $-2\kappa\rho/r$, and the two coefficients are subtracted. In $\tau'=2P'Q+2PQ'$ the $\kappa$ terms cancel. The results are

$$\rho'=-\frac{2\kappa}{r}\delta+2\tau,$$

$$\delta'=-\frac{2\kappa}{r}\rho+2\left(E+\frac{\zeta}{r}\right)\tau,$$

$$\tau'=2\rho-2\left(E+\frac{\zeta}{r}\right)\delta.$$

Now define the moments

$$A_s=\int_0^\infty r^s\rho\,dr,\qquad
B_s=\int_0^\infty r^s\delta\,dr,\qquad
C_s=\int_0^\infty r^s\tau\,dr.$$

Normalization means $A_0=1$, and the wanted radius is $A_1$. Multiply each of the three equations by $r^s$ and integrate. On the left, integration by parts gives $-s$ times a moment of order $s-1$. The boundary term vanishes at infinity because of the exponential decay. At the origin it behaves as $r^{s+2\gamma}$, which vanishes for $s\ge0$ because $\gamma>0$. Thus

$$-sA_{s-1}=-2\kappa B_{s-1}+2C_s,\tag{10}$$

$$-sB_{s-1}=-2\kappa A_{s-1}+2EC_s+2\zeta C_{s-1},\tag{11}$$

$$-sC_{s-1}=2A_s-2EB_s-2\zeta B_{s-1}.\tag{12}$$

For $s=0$ the left-hand sides are zero. The moments of order $-1$ that occur there converge, since their integrands behave as $r^{2\gamma-1}$ near the origin.

### The lower moments

For $s=0$, (10) and (12) give

$$C_0=\kappa B_{-1},\qquad \zeta B_{-1}=1-EB_0.$$

For $s=1$, (10) gives $C_1=\kappa B_0-\frac12$. Insert these expressions in (11) with $s=1$:

$$-B_0=-2\kappa+2E\left(\kappa B_0-\frac12\right)+2\kappa(1-EB_0).$$

The terms $-2\kappa$ and $+2\kappa$ cancel, and so do the terms with $\kappa EB_0$. What remains is $-B_0=-E$. Hence

$$B_0=E,\qquad B_{-1}=\frac{1-E^2}{\zeta},\qquad
C_0=\frac{\kappa(1-E^2)}{\zeta},\qquad C_1=\kappa E-\frac12.\tag{13}$$

The first of these is the virial theorem for the Dirac-Coulomb problem. The difference between the weights of the large and small components equals the energy in units of the rest energy. It extends to all bound states the small-component share $(1-E)/2$ that was found for nodeless ones.

### Two equations for the radius

Equation (12) with $s=1$ and $B_0=E$ relates $A_1$ to $B_1$:

$$A_1=EB_1+\zeta E-\frac{C_0}{2}.\tag{14}$$

A second relation comes from $s=2$. Equation (10) gives $C_2=\kappa B_1-A_1$. Insert this in (11) and divide by 2:

$$-B_1=-\kappa A_1+E(\kappa B_1-A_1)+\zeta C_1.$$

Collecting the terms with $B_1$ on the left gives

$$(1+\kappa E)B_1=(\kappa+E)A_1-\zeta C_1.\tag{15}$$

The factor $1+\kappa E$ vanishes if $E=1/|\kappa|$ with $\kappa<0$. This can happen for $\kappa\le-2$ in very strong fields, $\zeta\ge\sqrt3$, so we do not divide by it. Instead, multiply (14) by $1+\kappa E$ and use (15) for the product $(1+\kappa E)B_1$:

$$(1+\kappa E)A_1=E(\kappa+E)A_1-\zeta EC_1+(1+\kappa E)\left(\zeta E-\frac{C_0}{2}\right).$$

On moving the first term on the right to the left, the coefficient of $A_1$ becomes $1+\kappa E-\kappa E-E^2=1-E^2$. Of the terms on the right, those with $\zeta E$ combine to

$$-\zeta E\left(\kappa E-\frac12\right)+\zeta E(1+\kappa E)=\frac32\zeta E.$$

With $C_0$ from (13), the equation is

$$(1-E^2)A_1=\frac32\zeta E-\frac{\kappa(1+\kappa E)(1-E^2)}{2\zeta}.$$

A bound state has $1-E^2>0$, so division by this factor is allowed. With $1-E^2=\zeta^2/N^2$,

$$A_1=\frac{3N^2E}{2\zeta}-\frac{\kappa+\kappa^2E}{2\zeta}
=\frac{(3N^2-\kappa^2)E-\kappa}{2\zeta}.$$

Multiplication by $\alpha$ converts the length to bohr and replaces $\zeta$ in the denominator by $Z$. Substituting $E=(\gamma+n_r)/N$ then gives

$$\boxed{\langle r\rangle=\frac{(\gamma+n_r)(3N^2-\kappa^2)-\kappa N}{2ZN}\quad\text{bohr}.}\tag{16}$$

### Test on the nodeless case

For $n_r=0$ and $\kappa=-|\kappa|$ we have $N=|\kappa|$. The numerator of (16) becomes $2\gamma\kappa^2+\kappa^2$, and the denominator is $2Z|\kappa|$. The quotient is $|\kappa|(2\gamma+1)/(2Z)$, in agreement with the direct integration.

### Test on the Schrödinger limit

Let $\zeta\to0$ with $Z$, $\kappa$ and $n_r$ fixed. Then $\gamma\to|\kappa|$, $N\to n$ and $E\to1$, so

$$\langle r\rangle\to\frac{3n^2-\kappa^2-\kappa}{2Z}.$$

For $\kappa=l$ the product $\kappa(\kappa+1)$ is $l(l+1)$. For $\kappa=-(l+1)$ it is $(-l-1)(-l)$, which is the same. The two relativistic orbitals with equal $n$ and $l$ therefore approach a common radius,

$$\langle r\rangle_{\rm S}=\frac{3n^2-l(l+1)}{2Z}.\tag{17}$$

To confirm that this is the Schrödinger value, start from the nonrelativistic radial equation in atomic units, $u''=Wu$, with

$$W=\frac{L}{r^2}-\frac{2Z}{r}+\frac{Z^2}{n^2},\qquad L=l(l+1).$$

Let $F=u^2$. Then $F''=2u'^2+2WF$. One more differentiation, with $2u'u''=WF'$, gives

$$F'''=4WF'+2W'F.$$

Multiply by $r$ and integrate. The left side vanishes at both limits after integration by parts, since $F$ starts as $r^{2l+2}$. The right side becomes $-4\langle W\rangle-2\langle rW'\rangle$. The terms with $L$ cancel, leaving $4Z\langle1/r\rangle-4Z^2/n^2=0$, or $\langle1/r\rangle=Z/n^2$.

Multiplication by $r^2$ gives in the same way

$$0=-8\langle rW\rangle-2\langle r^2W'\rangle
=12Z-4L\left\langle\frac1r\right\rangle-\frac{8Z^2}{n^2}\langle r\rangle.$$

Inserting $\langle1/r\rangle$ and solving for $\langle r\rangle$ yields (17).

### How the limit is approached

For small $\zeta$, expansion of the square root gives $\gamma\simeq|\kappa|-\zeta^2/(2|\kappa|)$. Since $N^2=n^2-2n_r(|\kappa|-\gamma)$, it follows that

$$N^2\simeq n^2-\frac{n_r\zeta^2}{|\kappa|},\qquad E\simeq1-\frac{\zeta^2}{2n^2}.$$

Insert both in $2Z\langle r\rangle=(3N^2-\kappa^2)E-\kappa$ and keep terms of order $\zeta^2$. The reduction of $N^2$ contributes $3n_r/|\kappa|=3n/|\kappa|-3$, and the reduction of $E$ contributes $(3n^2-\kappa^2)/(2n^2)$. Together,

$$2Z\langle r\rangle\simeq3n^2-l(l+1)-\zeta^2\left[\frac{3n}{|\kappa|}-\frac32-\frac{\kappa^2}{2n^2}\right].\tag{18}$$

Because $n\ge|\kappa|$, the bracket is at least 1. The leading correction is a contraction for every state.

For the $2s$ state at $Z=1$ the bracket is $6-1.5-0.125=4.375$. With $\zeta=\alpha=0.0072974$ and the nucleus held at rest, the radius is reduced from 6 bohr by $4.375\,\zeta^2/2$, or about $0.00012$ bohr. In a real hydrogen atom the motion of the proton, which this model leaves out, has a larger and opposite effect: it increases the radius by about $0.0033$ bohr.

The contraction is not limited to weak fields. As $\zeta$ grows, $\gamma$ falls, so $N^2$ falls or, for $n_r=0$, stays constant. Then $\zeta^2/N^2$ grows and $E=\sqrt{1-\zeta^2/N^2}$ falls. The factor $3N^2-\kappa^2$ does not increase, and it is positive because $N\ge|\kappa|$. The product $(3N^2-\kappa^2)E$ therefore decreases throughout $0<\zeta<|\kappa|$. In this model every bound orbital is smaller than its Schrödinger counterpart at the same $Z$.

### Back to $Z=80$

For $2s$, $\kappa=-1$ and $N^2=2+2(0.811906)=3.623812$. The energy is $E=1.811906/1.903631=0.951816$. Hence

$$\langle r\rangle_{2s}=\frac{(3\times3.623812-1)(0.951816)+1}{160}=0.06497\ \text{bohr}.$$

For $2p_{1/2}$ the final $+1$ in the numerator becomes $-1$, and everything else is unchanged. The radius is $0.05247$ bohr. Equation (16) gives the following values for these and other orbitals; the last column is the ratio of the Dirac to the Schrödinger radius.

| Orbital | $N$ | Dirac / bohr | Schrödinger / bohr | Ratio |
|---|---:|---:|---:|---:|
| $1s_{1/2}$ | 1.0000 | 0.01640 | 0.01875 | 0.875 |
| $2s_{1/2}$ | 1.9036 | 0.06497 | 0.07500 | 0.866 |
| $2p_{1/2}$ | 1.9036 | 0.05247 | 0.06250 | 0.840 |
| $2p_{3/2}$ | 2.0000 | 0.06032 | 0.06250 | 0.965 |
| $3d_{3/2}$ | 2.9708 | 0.12524 | 0.13125 | 0.954 |
| $3d_{5/2}$ | 3.0000 | 0.12910 | 0.13125 | 0.984 |
| $6s_{1/2}$ | 5.8412 | 0.63656 | 0.67500 | 0.943 |

The ratio is smallest for $2p_{1/2}$, not for an $s$ orbital. Equation (16) explains this. Two states with the same $n$ and $|\kappa|$ but opposite signs of $\kappa$ share $N$ and $E$, so their radii differ by

$$\langle r\rangle_{-|\kappa|}-\langle r\rangle_{+|\kappa|}=\frac{|\kappa|}{Z}.$$

This difference does not depend on $\alpha$ and is already present in the Schrödinger radii. The $2s$ and $2p_{1/2}$ orbitals therefore lose the same length, about $0.0100$ bohr. The $2p_{1/2}$ orbital starts from the smaller radius, so its relative loss is larger.

The two $2p$ orbitals have a common Schrödinger radius but separate clearly in the Dirac theory. The $2p_{3/2}$ orbital has $|\kappa|=2$, and its $\gamma=1.9129$ is close to 2. For $2p_{1/2}$, $\gamma$ falls from its weak-field limit 1 to $0.8119$, and $N$ falls below 2 as well. The bracket in (18) is accordingly 4.375 for $2p_{1/2}$ and 1 for $2p_{3/2}$. The limit 1 is not the Schrödinger power, which is 2 for a $p$ orbital: for $\kappa>0$ the coefficient $p_0=\zeta q_0/(\gamma+\kappa)$ of $r^\gamma$ in the large component vanishes as $\zeta\to0$.

### Dependence on nuclear charge and on $n$

For $1s$ the ratio to the Schrödinger radius is $(2\gamma+1)/3$. It is 0.993 at $Z=20$, 0.971 at $Z=40$, 0.933 at $Z=60$, 0.875 at $Z=80$ and 0.789 at $Z=100$. The leading-order formula (18) gives a relative contraction of $\zeta^2/3$, which is 11.4 per cent at $Z=80$. The full formula gives 12.5 per cent. The quadratic estimate thus accounts for most of the effect there, but not all of it.

For highly excited states at fixed $\kappa$ and $\zeta$, set $\Delta=|\kappa|-\gamma$. Then $N^2=n^2-2n\Delta+2|\kappa|\Delta$. The other corrections to $2Z\langle r\rangle$ remain bounded as $n$ grows, so

$$\frac{\langle r\rangle}{\langle r\rangle_{\rm S}}=1-\frac{2\Delta}{n}+O(n^{-2}).$$

The relative contraction eventually falls as $1/n$, while the lost length grows in proportion to $n$. For $6s$ at $Z=80$, $\Delta=0.188$ and the leading estimate of the contraction is 6.3 per cent, compared with 5.7 per cent from (16).

### Where the formula stops

The derivation requires $\zeta<|\kappa|$. At $\zeta=|\kappa|$ the exponent $\gamma$ reaches zero, and beyond that point it is imaginary. The boundary terms at the origin then need not vanish for $s=0$, and the point-charge model does not define a bound state without further information about short distances. As $\zeta\to1$ from below, the $1s$ radius approaches $1/(2Z)$, one third of the Schrödinger value. It remains finite while the model reaches its limit.

A choice is needed somewhat earlier. The second solution near the origin behaves as $r^{-\gamma}$, and its density is integrable there if $\gamma<\frac12$. For $|\kappa|=1$ this occurs when $\zeta>\sqrt3/2$, or for $Z$ above about 118.7. Equation (16) then refers to the solution that behaves as $r^\gamma$. A nucleus of finite size removes the ambiguity but changes the potential and hence the radius. The change already reaches the last digits quoted above. A Gaussian nuclear charge with a root-mean-square radius of about 5.5 fm enlarges the orbitals at $Z=80$ by about 0.07 per cent for $1s$ (0.01640 to 0.01641 bohr), 0.04 per cent for $2s$ (0.06497 to 0.06500 bohr) and 0.01 per cent for $6s$. At $Z=100$, with about 5.9 fm, the $1s$ radius grows by about 0.4 per cent, and the ratio 0.789 becomes 0.792.

The formula also depends on the Coulomb form of $V$ at all distances. In a neutral atom the other electrons screen the nucleus, and $V$ is not $-Z/r$ with one value of $Z$. The moment relations then contain integrals of the screened potential that do not close in the same way. The $6s$ entry in the table therefore describes a one-electron ion with $Z=80$; it is not an estimate of the $6s$ radius in a neutral atom with that nuclear charge. Nor does the rule that every orbital contracts carry over. The contracted $s$ and $p_{1/2}$ shells screen the nucleus more effectively, and orbitals of higher angular momentum can expand. In a self-consistent exchange-only local-density description of neutral mercury, relativity reduces the $6s$ radius from about 3.15 to 2.73 bohr. It enlarges $5d_{5/2}$ from about 1.47 to 1.54 bohr and the two $4f$ orbitals by 2 to 3 per cent, and it leaves $5d_{3/2}$ almost unchanged.

Numbers in the example were calculated in double precision.
